**Transmission ratio for one extra nanometre of a rectangular barrier**

The program tests the result R = exp(−2κL) with κ = √(2mφ)/ħ, where φ is the barrier height above the electron energy, m the tunnelling mass and L the added thickness. For φ = 3.1 eV, m = 0.42 free-electron masses and L = 1 nm it prints R = 8.364e-06. The independent side is a numerical integration of the Schrödinger equation through the barrier, with ψ and ψ'/mass continuous at both faces. The program asserts that the numerical ratios from 1 to 2 nm and from 2 to 3 nm agree with R to within 1e-4 (relative) and lie within 0.5e-6 of 8e-6, for two different electrodes. It also asserts the thickness-independent prefactor, which is 0.4844 for one electrode and 1.6813 for the other. The derivatives of ln R with respect to height and mass are asserted against finite differences of the numerical ratios. The output also shows that rounding of the height and the mass, with L taken as exact, allows R to lie between 7.10e-06 and 9.85e-06. The tilted barrier under an applied voltage is not covered by the program.

## Verification by program

```python
"""
Result under test: for a rectangular barrier whose top lies phi above the
electron energy, with tunnelling mass m (units of the free-electron mass),
an extra thickness L multiplies the transmission by
    R = exp(-2 kappa L),   kappa = sqrt(2 m phi) / hbar.
For phi = 3.1 eV, m = 0.42, L = 1 nm this is near 8e-6.
The independent side is a numerical solution of the Schroedinger equation
with psi and psi'/mass continuous at the barrier faces.
Energies are in eV, lengths in nm. E_kin and m_el are the kinetic energy
and the mass of the electron in the two equal electrodes.
"""
import numpy as np
from scipy.constants import hbar, m_e, e
from scipy.integrate import solve_ivp

# 2 m0 / hbar^2 in 1/(eV nm^2)
C = 2 * m_e * e / hbar**2 * 1e-18


def decay_constant(phi, mass):
    return np.sqrt(C * mass * phi)


def wkb_transmission(phi, mass, d):
    return np.exp(-2 * decay_constant(phi, mass) * d)


def numerical_transmission(phi, mass, d, E_kin, m_el):
    """Integrate from the exit face, where only an outgoing wave exists,
    back to the entrance face, and read off the incident amplitude."""
    velocity = np.sqrt(C * m_el * E_kin) / m_el

    def rhs(x, y):
        psi, slope_over_mass = y
        return [mass * slope_over_mass, C * phi * psi]

    start = np.array([1.0 + 0j, 1j * velocity])
    sol = solve_ivp(rhs, (d, 0.0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    psi, slope_over_mass = sol.y[:, -1]
    incident = 0.5 * (psi + slope_over_mass / (1j * velocity))
    return 1 / abs(incident)**2


def prefactor(phi, mass, E_kin, m_el):
    a2, b2 = E_kin / m_el, phi / mass
    return 16 * a2 * b2 / (a2 + b2)**2


phi, mass, L = 3.1, 0.42, 1.0
kappa = decay_constant(phi, mass)
R = np.exp(-2 * kappa * L)

print(f"barrier height above electron energy: {phi} eV")
print(f"tunnelling mass: {mass} m0")
print(f"extra thickness: {L} nm")
print(f"sqrt(2 m0 * 1 eV)/hbar: {np.sqrt(C):.4f} 1/nm")
print(f"mass times height: {mass * phi:.4f} m0 eV")
print(f"square root of that product: {np.sqrt(mass * phi):.4f}")
print(f"decay constant kappa: {kappa:.4f} 1/nm")
print(f"exponent 2 kappa L: {2 * kappa * L:.3f}")
print(f"WKB ratio R: {R:.3e}")
print(f"inverse ratio 1/R: {1 / R:.3e}")
print(f"decades lost per extra nm: {2 * kappa * L / np.log(10):.3f}")
print(f"thickness per decade: {np.log(10) / (2 * kappa):.4f} nm")
for d in (1.0, 2.0, 3.0):
    print(f"WKB transmission at {d} nm: {wkb_transmission(phi, mass, d):.3e}")

# Numerical transmissions for two different electrodes
electrodes = [(0.1, 0.42), (1.0, 1.0)]
for number, (E_kin, m_el) in enumerate(electrodes, 1):
    print(f"electrode {number}: E_kin = {E_kin} eV, mass = {m_el} m0")
    T = {d: numerical_transmission(phi, mass, d, E_kin, m_el)
         for d in (1.0, 2.0, 3.0)}
    for d, value in T.items():
        print(f"  numerical transmission at {d} nm: {value:.3e}")
    for d in (1.0, 2.0):
        ratio = T[d + L] / T[d]
        print(f"  numerical ratio {d} to {d + L} nm: {ratio:.3e}")
        # finite-thickness corrections are of order exp(-2 kappa d)
        assert abs(ratio / R - 1) < 1e-4
        assert abs(ratio - 8e-6) < 0.5e-6
    A_numerical = T[2.0] / wkb_transmission(phi, mass, 2.0)
    A_formula = prefactor(phi, mass, E_kin, m_el)
    print(f"  prefactor, numerical / WKB at 2 nm: {A_numerical:.4f}")
    print(f"  prefactor, formula: {A_formula:.4f}")
    assert abs(A_numerical / A_formula - 1) < 1e-4


# Sensitivities of ln R, from finite differences of numerical ratios
def numerical_log_ratio(height, m_barrier):
    thick = numerical_transmission(height, m_barrier, 3.0, 1.0, 1.0)
    thin = numerical_transmission(height, m_barrier, 2.0, 1.0, 1.0)
    return np.log(thick / thin)


h_phi, h_mass = 0.05, 0.005
slope_phi = (numerical_log_ratio(phi + h_phi, mass)
             - numerical_log_ratio(phi - h_phi, mass)) / (2 * h_phi)
slope_mass = (numerical_log_ratio(phi, mass + h_mass)
              - numerical_log_ratio(phi, mass - h_mass)) / (2 * h_mass)
formula_phi, formula_mass = -kappa * L / phi, -kappa * L / mass
print(f"d ln R / d phi, formula: {formula_phi:.3f} 1/eV")
print(f"d ln R / d phi, numerical: {slope_phi:.3f} 1/eV")
print(f"d ln R / d mass, formula: {formula_mass:.2f} per m0")
print(f"d ln R / d mass, numerical: {slope_mass:.2f} per m0")
# central differences carry a relative error of order (step/value)^2
assert abs(slope_phi / formula_phi - 1) < 1e-3
assert abs(slope_mass / formula_mass - 1) < 1e-3

# Range of R when height and mass are known only to the digits written
# and L is exact
R_low = wkb_transmission(phi + h_phi, mass + h_mass, L)
R_high = wkb_transmission(phi - h_phi, mass - h_mass, L)
print(f"input rounding: height +/- {h_phi} eV, mass +/- {h_mass} m0")
print(f"smallest R within input rounding: {R_low:.2e}")
print(f"largest R within input rounding: {R_high:.2e}")

print("PASS")
```

Printed output:

```
barrier height above electron energy: 3.1 eV
tunnelling mass: 0.42 m0
extra thickness: 1.0 nm
sqrt(2 m0 * 1 eV)/hbar: 5.1232 1/nm
mass times height: 1.3020 m0 eV
square root of that product: 1.1411
decay constant kappa: 5.8458 1/nm
exponent 2 kappa L: 11.692
WKB ratio R: 8.364e-06
inverse ratio 1/R: 1.196e+05
decades lost per extra nm: 5.078
thickness per decade: 0.1969 nm
WKB transmission at 1.0 nm: 8.364e-06
WKB transmission at 2.0 nm: 6.995e-11
WKB transmission at 3.0 nm: 5.851e-16
electrode 1: E_kin = 0.1 eV, mass = 0.42 m0
  numerical transmission at 1.0 nm: 4.051e-06
  numerical transmission at 2.0 nm: 3.388e-11
  numerical transmission at 3.0 nm: 2.834e-16
  numerical ratio 1.0 to 2.0 nm: 8.364e-06
  numerical ratio 2.0 to 3.0 nm: 8.364e-06
  prefactor, numerical / WKB at 2 nm: 0.4844
  prefactor, formula: 0.4844
electrode 2: E_kin = 1.0 eV, mass = 1.0 m0
  numerical transmission at 1.0 nm: 1.406e-05
  numerical transmission at 2.0 nm: 1.176e-10
  numerical transmission at 3.0 nm: 9.837e-16
  numerical ratio 1.0 to 2.0 nm: 8.364e-06
  numerical ratio 2.0 to 3.0 nm: 8.364e-06
  prefactor, numerical / WKB at 2 nm: 1.6813
  prefactor, formula: 1.6813
d ln R / d phi, formula: -1.886 1/eV
d ln R / d phi, numerical: -1.886 1/eV
d ln R / d mass, formula: -13.92 per m0
d ln R / d mass, numerical: -13.92 per m0
input rounding: height +/- 0.05 eV, mass +/- 0.005 m0
smallest R within input rounding: 7.10e-06
largest R within input rounding: 9.85e-06
PASS
```
